# Gate-stack lifetime under constant and full-wave rectified sine stress: a numerical check

```python
"""
Result under test: if constant-voltage life is eta(V) = eta_p*(V/Vp)**(-n)
and damage adds as dD/dt = 1/eta(V(t)), a full-wave rectified sine of peak Vp
lengthens life by R = 1/<|sin|**n> = 4**(n/2)/binomial(n, n/2) for even n.
For n = 44 this is about 8.4.

Symbols: Vp peak voltage, eta_p characteristic (63.2 %) life at constant Vp,
beta Weibull slope, D damage, X a specimen's damage threshold.
The period of the rectified wave is half that of the original sine.
Example inputs are rough values for accelerated stress of a high-k/metal-gate
logic transistor; they do not describe one particular dielectric.
"""
from fractions import Fraction
from math import asin, comb, exp, log, pi, sqrt

import numpy as np
from scipy.constants import Boltzmann, elementary_charge, epsilon_0
from scipy.integrate import quad
from scipy.special import betainc


def phase_average(function):
    """Average over a rectified period; phase is measured from the peak."""
    value, _ = quad(lambda phase: function(np.cos(phase)), 0, pi / 2,
                    epsabs=1e-13, epsrel=1e-12, limit=200)
    return 2 * value / pi


def ratio_by_quadrature(exponent):
    return 1 / phase_average(lambda s: s**exponent)


# Inputs
n = 44
peak_voltage = 2.0             # V
eta_p = 1000.0                 # s
beta = 1.2
sine_frequency = 1000.0        # Hz, before rectification
oxide_thickness = 1.2e-9       # m, equivalent SiO2 thickness
area = 1e-12                   # m^2
temperature = 398.15           # K
activation_energy = 0.6        # eV
leakage_density = 100.0        # A/cm^2 at peak voltage
leakage_exponent = 6           # local power of leakage against voltage
series_resistance = 100.0      # ohm
thermal_resistance = 1e4       # K/W
trapping_shift = 0.020         # V

# Closed form and recurrence against direct quadrature
average_exact = Fraction(comb(n, n // 2), 4**(n // 2))
ratio = float(1 / average_exact)
for even_power in (2, 10, 44, 60):
    product = Fraction(1)
    for k in range(1, even_power // 2 + 1):
        product *= Fraction(2 * k - 1, 2 * k)
    closed = comb(even_power, even_power // 2) / 4**(even_power // 2)
    direct = phase_average(lambda s: s**even_power)
    assert abs(float(product) / direct - 1) < 1e-9
    assert abs(closed / direct - 1) < 1e-9
assert round(ratio_by_quadrature(n), 1) == 8.4

# Hand bounds, and the order of the error of the large-exponent formula
lower_bound, upper_bound = sqrt(pi * n / 2), sqrt(pi * (n + 1) / 2)
assert lower_bound < ratio_by_quadrature(n) < upper_bound


def large_exponent_ratio(exponent):
    return sqrt(pi * exponent / 2) * (1 + 1 / (4 * exponent))


asymptotic_errors = [1 - large_exponent_ratio(p) / ratio_by_quadrature(p)
                     for p in (n, 2 * n)]
assert abs(asymptotic_errors[0] / asymptotic_errors[1] - 4) < 0.15

# Step damage through a voltage waveform until each specimen breaks.
# Time unit here: one rectified period. A short life makes the test severe.
steps_per_period, periods, short_life = 400, 4000, 200.0
step = 1 / steps_per_period
time = (np.arange(steps_per_period * periods) + 0.5) * step
voltage = peak_voltage * np.abs(np.sin(pi * time))
damage = np.cumsum((voltage / peak_voltage)**n / short_life) * step
largest_deviation = 0.0
for failed_fraction in (0.01, 0.1, 0.5, 0.632, 0.9):
    threshold = (-log(1 - failed_fraction))**(1 / beta)
    index = np.searchsorted(damage, threshold)
    assert index < len(time)
    life_rectified = (index + 1) * step
    deviation = abs(life_rectified - ratio * threshold * short_life)
    largest_deviation = max(largest_deviation, deviation)
assert largest_deviation <= 0.5 + 2 * step

# Alternative rule: hazard depends on clock time and present voltage
clock_ratio = phase_average(lambda s: s**(n * beta))**(-1 / beta)
hazard = beta * time**(beta - 1) * (voltage / peak_voltage)**(n * beta)
cumulative_hazard = np.cumsum(hazard / short_life**beta) * step
clock_index = np.searchsorted(cumulative_hazard, 1.0)
assert clock_index < len(time)
assert abs((clock_index + 1) * step - clock_ratio * short_life) < 1.0

# Exponential voltage law with the same logarithmic slope at the peak
exponential_ratio = 1 / phase_average(lambda s: np.exp(-n * (1 - s)))
assert abs(exponential_ratio / ratio - 1) < 0.02

# Where the damage is done
level = 0.9
peak_phase = np.arccos(level)
near_peak, _ = quad(lambda p: np.cos(p)**n, 0, peak_phase, epsabs=1e-13)
damage_share = (2 * near_peak / pi) * ratio
assert abs(damage_share - (1 - betainc((n + 1) / 2, 0.5, level**2))) < 1e-9
time_share = 1 - 2 * asin(level) / pi

# Equivalent constant voltage, and the false estimate from rms voltage
equivalent_voltage = peak_voltage * ratio**(-1 / n)
life_at_equivalent = eta_p * (equivalent_voltage / peak_voltage)**(-n)
rms_voltage = peak_voltage * sqrt(phase_average(lambda s: s**2))
rms_estimate = (rms_voltage / peak_voltage)**(-n)
assert abs(rms_estimate / 2**(n / 2) - 1) < 1e-8

# Example lives
early_threshold = (-log(0.99))**(1 / beta)
early_constant = eta_p * early_threshold
rectified_period = 1 / (2 * sine_frequency)
assert rectified_period / early_constant < 1e-4

# Sizes of neglected effects
trapping_up = ratio * (1 + trapping_shift / peak_voltage)**n
trapping_down = ratio * (1 - trapping_shift / peak_voltage)**n
peak_error = peak_voltage * (1.05**(1 / n) - 1)
leakage_current = leakage_density * 1e4 * area
series_drop = leakage_current * series_resistance
relative_drop = series_drop / peak_voltage
ratio_with_drop = ((1 - relative_drop)**n / phase_average(
    lambda s: (s - relative_drop * s**leakage_exponent)**n))
heating = leakage_current * peak_voltage * thermal_resistance


def thermal_life_factor(temperature_rise):
    energy = activation_energy * elementary_charge / Boltzmann
    return exp(energy * (1 / (temperature + temperature_rise)
                         - 1 / temperature))


capacitance = 3.9 * epsilon_0 * area / oxide_thickness
rc_phase = 2 * pi * sine_frequency * series_resistance * capacitance
assert abs(ratio_with_drop / ratio - 1) < 0.01
assert rc_phase < 1e-4

print(f"voltage exponent n: {n}")
print(f"binomial(44,22): {comb(n, n // 2)}")
print(f"4^22: {4**(n // 2)}")
print(f"average of |sin|^44, closed form: {float(average_exact):.6f}")
print(f"average of |sin|^44, quadrature: {1 / ratio_by_quadrature(n):.6f}")
print(f"life ratio R: {ratio:.4f}")
print(f"lower and upper hand bounds on R: {lower_bound:.4f}, {upper_bound:.4f}")
print(f"large-exponent estimate of R: {large_exponent_ratio(n):.4f}")
print(f"cycle-stepping test, constant life: {short_life:.0f} rectified periods")
print(f"largest life deviation in that test: {largest_deviation:.3f} periods")
print(f"peak voltage: {peak_voltage:.2f} V")
print(f"equivalent oxide thickness: {oxide_thickness * 1e9:.2f} nm")
print(f"peak voltage / equivalent thickness: "
      f"{peak_voltage / oxide_thickness / 1e8:.1f} MV/cm")
print(f"gate area: {area * 1e12:.1f} um^2")
print(f"temperature: {temperature:.2f} K")
print(f"sine frequency before rectification: {sine_frequency:.0f} Hz")
print(f"rectified period: {rectified_period * 1e3:.2f} ms")
print(f"Weibull slope: {beta:.1f}")
print(f"characteristic life, constant stress: {eta_p:.0f} s")
print(f"characteristic life, rectified sine: {eta_p * ratio:.0f} s")
print(f"characteristic life, rectified sine: {eta_p * ratio / 3600:.2f} h")
print(f"1% damage threshold X: {early_threshold:.5f}")
print(f"1% life, constant stress: {early_constant:.2f} s")
print(f"1% life, rectified sine: {early_constant * ratio:.1f} s")
print(f"equivalent constant voltage: {equivalent_voltage:.4f} V")
print(f"life at equivalent constant voltage: {life_at_equivalent:.0f} s")
print(f"rms voltage: {rms_voltage:.4f} V")
print(f"false life ratio from rms voltage: {rms_estimate:.3e}")
print(f"time share above 90% of peak: {100 * time_share:.1f} %")
print(f"damage share above 90% of peak: {100 * damage_share:.1f} %")
print(f"R for exponential voltage law: {exponential_ratio:.4f}")
print(f"R for clock-time hazard rule: {clock_ratio:.4f}")
print(f"R for n = 40 and n = 48: {ratio_by_quadrature(40):.3f}, "
      f"{ratio_by_quadrature(48):.3f}")
print(f"assumed trapping shift: {trapping_shift * 1e3:.0f} mV")
print(f"R if constant stress is effectively higher: {trapping_up:.2f}")
print(f"R if constant stress is effectively lower: {trapping_down:.2f}")
print(f"peak-voltage error that changes life by 5%: {peak_error * 1e3:.2f} mV")
print(f"assumed activation energy: {activation_energy:.2f} eV")
print(f"life change for 1 K rise: {100 * (thermal_life_factor(1) - 1):.2f} %")
print(f"assumed leakage density at peak: {leakage_density:.0f} A/cm^2")
print(f"leakage current at peak: {leakage_current * 1e6:.2f} uA")
print(f"assumed leakage voltage exponent: {leakage_exponent}")
print(f"assumed series resistance: {series_resistance:.0f} ohm")
print(f"series voltage drop at peak: {series_drop * 1e3:.3f} mV")
print(f"change of R from series drop: {100 * (ratio_with_drop / ratio - 1):.3f} %")
print(f"assumed thermal resistance: {thermal_resistance:.0f} K/W")
print(f"self-heating at constant peak voltage: {heating:.3f} K")
print(f"life change from self-heating: "
      f"{100 * (thermal_life_factor(heating) - 1):.3f} %")
print(f"RC phase lag at sine frequency: {rc_phase:.2e} rad")
print("done: every assertion held")
```

Running it gives:

```
voltage exponent n: 44
binomial(44,22): 2104098963720
4^22: 17592186044416
average of |sin|^44, closed form: 0.119604
average of |sin|^44, quadrature: 0.119604
life ratio R: 8.3609
lower and upper hand bounds on R: 8.3135, 8.4075
large-exponent estimate of R: 8.3608
cycle-stepping test, constant life: 200 rectified periods
largest life deviation in that test: 0.357 periods
peak voltage: 2.00 V
equivalent oxide thickness: 1.20 nm
peak voltage / equivalent thickness: 16.7 MV/cm
gate area: 1.0 um^2
temperature: 398.15 K
sine frequency before rectification: 1000 Hz
rectified period: 0.50 ms
Weibull slope: 1.2
characteristic life, constant stress: 1000 s
characteristic life, rectified sine: 8361 s
characteristic life, rectified sine: 2.32 h
1% damage threshold X: 0.02163
1% life, constant stress: 21.63 s
1% life, rectified sine: 180.9 s
equivalent constant voltage: 1.9058 V
life at equivalent constant voltage: 8361 s
rms voltage: 1.4142 V
false life ratio from rms voltage: 4.194e+06
time share above 90% of peak: 28.7 %
damage share above 90% of peak: 99.8 %
R for exponential voltage law: 8.2897
R for clock-time hazard rule: 6.3269
R for n = 40 and n = 48: 7.976, 8.729
assumed trapping shift: 20 mV
R if constant stress is effectively higher: 12.95
R if constant stress is effectively lower: 5.37
peak-voltage error that changes life by 5%: 2.22 mV
assumed activation energy: 0.60 eV
life change for 1 K rise: -4.29 %
assumed leakage density at peak: 100 A/cm^2
leakage current at peak: 1.00 uA
assumed leakage voltage exponent: 6
assumed series resistance: 100 ohm
series voltage drop at peak: 0.100 mV
change of R from series drop: -0.011 %
assumed thermal resistance: 10000 K/W
self-heating at constant peak voltage: 0.020 K
life change from self-heating: -0.088 %
RC phase lag at sine frequency: 1.81e-08 rad
done: every assertion held
```
